# Julliere magnetoresistance of a multiferroic tunnel junction in both ferroelectric states: verification in Python

```python
# Result under test: Julliere's tunnelling magnetoresistance
#     TMR = (R_AP - R_P) / R_P = 2 P1 P2 / (1 - P1 P2)
# P1, P2: signed tunnelling spin polarizations of the two electrodes.
# R_P, R_AP: resistances for parallel / antiparallel magnetizations.
# Ferroelectric (FE) reversal changes P2 = +0.4 into P2 = -0.4.
# The formula is compared with exact scattering through a chain model.
# Device estimates use nm, eV and V; chain energies are in hopping units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded


def julliere(p1, p2):
    return 2 * p1 * p2 / (1 - p1 * p2)


# ---------- exact scattering between two semi-infinite chains ----------
def chain_transmission(sin_left, sin_right, contact, barrier_level, sites=3):
    """Transmission at energy zero; sin_* = sine of the lead wavenumber."""
    k, q = np.arcsin(sin_left), np.arcsin(sin_right)
    level_left, level_right = 2 * np.cos(k), 2 * np.cos(q)
    m = np.zeros((sites + 2, sites + 2), complex)
    rhs = np.zeros(sites + 2, complex)
    # unknowns: reflected amplitude, barrier amplitudes, transmitted one
    m[0, 0] = level_left - np.exp(1j * k)
    m[0, 1] = -contact
    rhs[0] = -(level_left - np.exp(-1j * k))
    for j in range(1, sites + 1):
        m[j, j] = barrier_level
        m[j, j - 1] = -contact if j == 1 else -1
        m[j, j + 1] = -contact if j == sites else -1
    rhs[1] = contact
    m[-1, -1] = level_right - np.exp(1j * q)
    m[-1, -2] = -contact
    amplitudes = np.linalg.solve(m, rhs)
    trans = abs(amplitudes[-1])**2 * np.sin(q) / np.sin(k)
    assert abs(abs(amplitudes[0])**2 + trans - 1) < 1e-10
    return trans


def surface_dos(sin_k, length=20000, width=1e-3):
    """End-site density of states of a long finite chain."""
    level = 2 * np.sqrt(1 - sin_k**2)
    bands = np.ones((3, length), complex)
    bands[1] = 1j * width - level
    source = np.zeros(length, complex)
    source[0] = 1
    return -solve_banded((1, 1), bands, source)[0].imag / np.pi


lead1, lead2 = (0.9, 0.3), (0.7, 0.3)   # majority, minority


def polarization(lead):
    up, down = surface_dos(lead[0]), surface_dos(lead[1])
    return (up - down) / (up + down)


def chain_conductance(parallel, fe_up, contact, barrier_level):
    first = lead1 if parallel else lead1[::-1]
    second = lead2 if fe_up else lead2[::-1]
    return sum(chain_transmission(a, b, contact, barrier_level)
               for a, b in zip(first, second))


def chain_tmr(fe_up, contact, barrier_level):
    return (chain_conductance(True, fe_up, contact, barrier_level)
            / chain_conductance(False, fe_up, contact, barrier_level) - 1)


p1_chain, p2_chain = polarization(lead1), polarization(lead2)
assert abs(p1_chain - 0.5) < 1e-3 and abs(p2_chain - 0.4) < 1e-3
weak = 0.02
tmr_up_chain = chain_tmr(True, weak, 3.0)
tmr_down_chain = chain_tmr(False, weak, 3.4)
# tolerance: finite level width and finite contact coupling
assert abs(tmr_up_chain - julliere(p1_chain, p2_chain)) < 3e-3
assert abs(tmr_down_chain - julliere(p1_chain, -p2_chain)) < 3e-3
assert abs(tmr_down_chain + tmr_up_chain / (1 + tmr_up_chain)) < 1e-3
# the barrier level changes the conductance but not the TMR
assert abs(chain_tmr(True, weak, 3.4) - tmr_up_chain) < 1e-3
barrier_ratio = (chain_conductance(True, True, weak, 3.0)
                 / chain_conductance(True, True, weak, 3.4))
assert barrier_ratio > 1.5
# the error of the formula vanishes as the square of the contact coupling
error_ratio = ((chain_tmr(True, 0.2, 3.0) - julliere(0.5, 0.4))
               / (chain_tmr(True, 0.1, 3.0) - julliere(0.5, 0.4)))
assert abs(error_ratio - 4) < 0.5
tmr_strong = chain_tmr(True, 1.0, 3.0)
assert abs(tmr_strong - julliere(0.5, 0.4)) > 0.05

# ---------- device inputs: round or rough typical values ----------
P1, P2 = 0.5, 0.4
thickness, height = 1.2, 1.0             # nm, eV
height_up, height_down = 0.9, 1.1        # eV, the two FE states
area = 1.0                              # um2
temperature, room = 4.0, 300.0           # K
read_voltage, write_voltage = 0.05, 1.0  # V
breakdown_field = 10.0                   # MV/cm, rough
bloch = 3e-5                            # K^-1.5, rough
half_voltage = 0.3                      # V at which TMR halves, rough
quantum = 2 * const.e**2 / const.h       # S
decay_unit = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9


def sheet_conductance(phi, mass=1.0):
    """Low-bias WKB conductance in S/um2; mass in free-electron masses."""
    kappa = decay_unit * np.sqrt(mass * phi)
    modes = (kappa / (2 * thickness) + 1 / (4 * thickness**2)) / (2 * np.pi)
    return quantum * modes * np.exp(-2 * kappa * thickness) * 1e6


def current_density(voltage, phi):
    """WKB current in A/um2 through the tilted barrier at zero kelvin."""
    def integrand(energy):
        left = phi - energy
        right = max(left - voltage, 0.0)
        action = (decay_unit * thickness * 2 / 3
                  * (left**1.5 - right**1.5) / voltage)
        return np.exp(-2 * action) * min(voltage, -energy)
    total = (quad(integrand, -6, -voltage, epsabs=0, limit=200)[0]
             + quad(integrand, -voltage, 0, epsabs=0, limit=200)[0])
    return quantum * decay_unit**2 / (4 * np.pi) * total * 1e6


g0 = sheet_conductance(height)
assert abs(current_density(1e-3, height) / 1e-3 / g0 - 1) < 1e-3


def resistance(parallel, fe_up, phi):
    """Junction resistance in kilo-ohm."""
    product = P1 * P2 * (1 if parallel else -1) * (1 if fe_up else -1)
    return 1e-3 / (sheet_conductance(phi) * area * (1 + product))


equal = {(m, f): resistance(m, f, height)
         for f in (True, False) for m in (True, False)}
split = {(m, f): resistance(m, f, height_up if f else height_down)
         for f in (True, False) for m in (True, False)}
assert len({round(r, 8) for r in equal.values()}) == 2
levels = sorted(split.values())
assert min(b / a for a, b in zip(levels, levels[1:])) > 1.05


# ---------- free-electron matching at a rectangular barrier ----------
# Normal incidence only: the polarization of a whole junction needs a sum
# over transverse wavevectors, which can change its size and sign.
def matched_transmission(k, q, kappa):
    e = np.exp(-kappa * thickness)
    m = np.array([[1, -1, -e, 0],
                  [-1j * k, kappa, -kappa * e, 0],
                  [0, e, 1, -1],
                  [0, -kappa * e, kappa, -1j * q]], complex)
    answer = np.linalg.solve(m, np.array([-1, -1j * k, 0, 0], complex))
    return q / k * abs(answer[3])**2


k_major, k_minor = 9.0, 3.0              # 1/nm, density polarization 0.5
matched = {}
for phi in (height_up, height, height_down):
    kappa = decay_unit * np.sqrt(phi)
    t_major = matched_transmission(k_major, 7.0, kappa)
    t_minor = matched_transmission(k_minor, 7.0, kappa)
    matched[phi] = (t_major - t_minor) / (t_major + t_minor)
    product = k_major * k_minor
    bulk = (k_major - k_minor) / (k_major + k_minor)
    formula = bulk * (kappa**2 - product) / (kappa**2 + product)
    assert abs(matched[phi] - formula) < 1e-4

# ---------- sizes of other neglected effects ----------


def diluted(p2, misaligned=0.0, leakage=0.0):
    g_p, g_ap = 1 + P1 * p2, 1 - P1 * p2
    g_ap = (1 - misaligned) * g_ap + misaligned * g_p
    return (g_p + leakage) / (g_ap + leakage) - 1


def warm_tmr(temp, p2):
    factor = 1 - bloch * temp**1.5
    return julliere(P1 * factor, p2 * factor)


def thermal_factor(temp):
    kt = const.k * temp / const.e
    value = quad(lambda x: sheet_conductance(height - x * kt)
                 / (4 * np.cosh(x / 2)**2), -20, 20, epsabs=0, limit=200)[0]
    return value / g0


up, down = julliere(P1, P2), julliere(P1, -P2)
assert abs(up - 1 / 2) < 1e-12 and abs(down + 1 / 3) < 1e-12
write_field = write_voltage / thickness * 10
print(f"P1 = {P1}, P2 = +{P2} (FE up), {-P2} (FE down)")
print(f"G_P/G0, G_AP/G0, FE up: {1 + P1*P2:.2f}, {1 - P1*P2:.2f}")
print(f"G_P/G0, G_AP/G0, FE down: {1 - P1*P2:.2f}, {1 + P1*P2:.2f}")
print(f"TMR, FE up: {100*up:.1f} %")
print(f"TMR, FE down: {100*down:.1f} %")
print(f"divided by R_AP instead, FE up: {100*up/(1+up):.1f} %")
print(f"divided by R_AP instead, FE down: {100*down/(1+down):.1f} %")
print(f"chain surface polarizations: {p1_chain:.4f}, {p2_chain:.4f}")
print(f"chain TMR, weak contact, FE up: {100*tmr_up_chain:.2f} %")
print(f"chain TMR, weak contact, FE down: {100*tmr_down_chain:.2f} %")
print(f"chain conductance ratio of two barriers: {barrier_ratio:.2f}")
print(f"chain error ratio, contact doubled: {error_ratio:.2f}")
print(f"chain TMR, strong contact, FE up: {100*tmr_strong:.1f} %")
print(f"barrier: {thickness} nm, {height} eV; area {area} um2")
print(f"decay constant: {decay_unit*np.sqrt(height):.3f} 1/nm")
print(f"mean conductance G0: {g0*area*1e6:.1f} uS")
for (par, fe), value in equal.items():
    print(f"equal barriers, {'P' if par else 'AP'}, "
          f"FE {'up' if fe else 'down'}: {value:.2f} kohm")
ter_p = equal[True, False] / equal[True, True] - 1
ter_ap = equal[False, False] / equal[False, True] - 1
print(f"FE-reversal resistance change, P: {100*ter_p:.1f} %")
print(f"FE-reversal resistance change, AP: {100*ter_ap:.1f} %")
print(f"barriers FE up/down: {height_up}, {height_down} eV")
for (par, fe), value in split.items():
    print(f"unequal barriers, {'P' if par else 'AP'}, "
          f"FE {'up' if fe else 'down'}: {value:.2f} kohm")
ratio = sheet_conductance(height_up) / sheet_conductance(height_down)
print(f"G0 ratio of unequal barriers: {ratio:.2f}")
print(f"TMR if P2 reverses to -0.3: {100*julliere(P1, -0.3):.1f} %")
print(f"10 % of area not antiparallel, FE up/down: "
      f"{100*diluted(P2, 0.1):.1f}, {100*diluted(-P2, 0.1):.1f} %")
print(f"leakage 0.1 G0, FE up/down: "
      f"{100*diluted(P2, 0, 0.1):.1f}, {100*diluted(-P2, 0, 0.1):.1f} %")
print(f"rough Bloch coefficient: {bloch:.0e} K^-1.5")
for temp in (temperature, room):
    print(f"TMR at {temp:.0f} K, FE up/down: {100*warm_tmr(temp, P2):.1f}, "
          f"{100*warm_tmr(temp, -P2):.1f} %")
print(f"thermal smearing of G0 at {room:.0f} K: "
      f"factor {thermal_factor(room):.3f}")
bias_tmr = up * (1 - read_voltage / (2 * half_voltage))
print(f"read bias {read_voltage} V; rough TMR half-voltage {half_voltage} V")
print(f"TMR at read bias, linear fall, FE up: {100*bias_tmr:.1f} %")
bias_factor = current_density(read_voltage, height) / read_voltage / g0
print(f"conductance factor at read bias: {bias_factor:.4f}")
mass_ratio = sheet_conductance(height, 0.5) / g0
print(f"G0 factor if barrier mass is 0.5 m_e: {mass_ratio:.1f}")
print(f"k majority, minority: {k_major}, {k_minor} 1/nm")
for phi, value in matched.items():
    print(f"matched polarization, normal incidence, {phi} eV: {value:.3f}")
print(f"read field: {read_voltage/thickness*10:.2f} MV/cm")
print(f"write field at {write_voltage} V: {write_field:.2f} MV/cm")
print(f"rough breakdown field: {breakdown_field} MV/cm")
print(f"write/breakdown field: {write_field/breakdown_field:.2f}")
write_current = current_density(write_voltage, height) * 1e8
print(f"WKB write current density: {write_current:.1e} A/cm2")
print("all tests passed")
```

Output:

```
P1 = 0.5, P2 = +0.4 (FE up), -0.4 (FE down)
G_P/G0, G_AP/G0, FE up: 1.20, 0.80
G_P/G0, G_AP/G0, FE down: 0.80, 1.20
TMR, FE up: 50.0 %
TMR, FE down: -33.3 %
divided by R_AP instead, FE up: 33.3 %
divided by R_AP instead, FE down: -50.0 %
chain surface polarizations: 0.5004, 0.4004
chain TMR, weak contact, FE up: 49.99 %
chain TMR, weak contact, FE down: -33.33 %
chain conductance ratio of two barriers: 2.40
chain error ratio, contact doubled: 4.05
chain TMR, strong contact, FE up: 10.6 %
barrier: 1.2 nm, 1.0 eV; area 1.0 um2
decay constant: 5.123 1/nm
mean conductance G0: 130.1 uS
equal barriers, P, FE up: 6.40 kohm
equal barriers, AP, FE up: 9.61 kohm
equal barriers, P, FE down: 9.61 kohm
equal barriers, AP, FE down: 6.40 kohm
FE-reversal resistance change, P: 50.0 %
FE-reversal resistance change, AP: -33.3 %
barriers FE up/down: 0.9, 1.1 eV
unequal barriers, P, FE up: 3.58 kohm
unequal barriers, AP, FE up: 5.37 kohm
unequal barriers, P, FE down: 16.75 kohm
unequal barriers, AP, FE down: 11.17 kohm
G0 ratio of unequal barriers: 3.12
TMR if P2 reverses to -0.3: -26.1 %
10 % of area not antiparallel, FE up/down: 42.9, -31.0 %
leakage 0.1 G0, FE up/down: 44.4, -30.8 %
rough Bloch coefficient: 3e-05 K^-1.5
TMR at 4 K, FE up/down: 50.0, -33.3 %
TMR at 300 K, FE up/down: 33.2, -24.9 %
thermal smearing of G0 at 300 K: factor 1.040
read bias 0.05 V; rough TMR half-voltage 0.3 V
TMR at read bias, linear fall, FE up: 45.8 %
conductance factor at read bias: 1.0039
G0 factor if barrier mass is 0.5 m_e: 26.7
k majority, minority: 9.0, 3.0 1/nm
matched polarization, normal incidence, 0.9 eV: -0.033
matched polarization, normal incidence, 1.0 eV: -0.007
matched polarization, normal incidence, 1.1 eV: 0.017
read field: 0.42 MV/cm
write field at 1.0 V: 8.33 MV/cm
rough breakdown field: 10.0 MV/cm
write/breakdown field: 0.83
WKB write current density: 6.2e+04 A/cm2
all tests passed
```
